# Siegert poles and subtracted pole sums for resonant tunnelling through multiple barriers

An electron meets three thin barriers separated by two wells. At most energies below the barrier tops it is reflected, but near certain energies it passes almost freely, because the wave leaking back out of the wells cancels the wave reflected directly by the first barrier. Each trapped state has an energy and a lifetime, and one would like to compute these once and then write the whole transmission curve \(T(E)\) in terms of them. The naive scheme starts Newton's method from several guesses, collects the complex resonances, and adds their contributions to the Green function. It can fail in two places: the list of resonances may be incomplete, and the sum does not converge.

## The function whose zeros are wanted

The model is one electron of constant mass \(m\) in one dimension. The potential \(V(x)\ge 0\) is piecewise constant on \(0<x<L\), vanishes outside, and has the same value \(V_b>0\) just inside both ends. With \(U=2mV/\hbar^2\), \(U_b=2mV_b/\hbar^2\) and \(k^2=2mE/\hbar^2\),

\[
\psi''+(k^2-U)\psi=0 .
\]

With time factor \(e^{-iEt/\hbar}\), a wave leaving on the left is \(e^{-ikx}\) and one leaving on the right is \(e^{ikx}\). Let \(\varphi(x;k)\) be the solution that is outgoing on the left, \(\varphi(0)=1\), \(\varphi'(0)=-ik\). It is also outgoing on the right if

\[
D(k)\equiv\varphi'(L)-ik\varphi(L)=0 .
\]

The solutions \(k_n\) are the Siegert poles.

To connect \(D\) with transmission, take the scattering state \(\psi=e^{ikx}+re^{-ikx}\) on the left and \(\psi=te^{ikx}\) on the right. The Wronskian \(\varphi\psi'-\varphi'\psi\) is independent of \(x\). At \(x=0\) it is \(ik(1-r)+ik(1+r)=2ik\). At \(x=L\) it is \(te^{ikL}[ik\varphi(L)-\varphi'(L)]=-te^{ikL}D\). Hence

\[
t(k)=-\frac{2ik\,e^{-ikL}}{D(k)},\qquad T=|t|^2\ \text{for real }k .
\]

Across a slab of width \(d\), put \(q^2=k^2-U\), \(c=\cos qd\), \(s=\sin(qd)/q\). Then

\[
\varphi\to c\varphi+s\varphi',\qquad \varphi'\to -q^2s\varphi+c\varphi' .
\]

Both \(c\) and \(s\) are even in \(q\), so they are power series in \(q^2\). Therefore \(D\) is entire in \(k\), and no branch of the square root has to be chosen. Since \(dq/dk=k/q\),

\[
\frac{dc}{dk}=-kd\,s,\qquad \frac{ds}{dk}=\frac{k}{q^2}(d\,c-s),
\]

and the product rule carries \(D'(k)\) along with \(D(k)\).

The poles lie in the lower half-plane. If \(\operatorname{Im}k>0\), an outgoing solution decays on both sides and is a bound state; its \(k^2\) would be real and negative, which \(U\ge0\) forbids. For real \(k\ne0\), \(\operatorname{Im}(\varphi^*\varphi')\) is constant, yet it would be \(-k|\varphi(0)|^2\) at one end and \(k|\varphi(L)|^2\) at the other. At \(k=0\), \(\varphi\) starts at 1 with zero slope and \(\varphi''=U\varphi\ge0\), so \(D(0)=\varphi'(L)=\int_0^LU\varphi\,dx>0\).

Complex conjugation of the equation and initial data gives \(D(-k^*)=D(k)^*\), and likewise \(t(-k^*)=t(k)^*\). Each pole \(k_n\) off the imaginary axis, with residue \(\rho_n\), thus has a mirror at \(-k_n^*\) with residue \(-\rho_n^*\). A pole on that axis is its own mirror and enters a sum only once. A pole with positive real part has the complex energy

\[
E_n=\frac{\hbar^2k_n^2}{2m}=E_n^{r}-\frac{i\Gamma_n}{2}.
\]

## A list that can be checked for completeness

Linearizing \(D\) about a trial value gives the Newton step \(k\to k-D(k)/D'(k)\). It converges quadratically close to a simple zero, but where \(D'\) is small the step is long, and two starting points may lead to the same zero. Newton's method alone cannot say whether a zero is missing.

The argument principle can. Near a zero of multiplicity \(\mu\), \(D'/D=\mu/(k-k_n)+\) a regular function, so for an anticlockwise box with no zero on its edge

\[
N=\frac1{2\pi i}\oint\frac{D'(k)}{D(k)}\,dk
=\frac{1}{2\pi}\,\Delta\arg D .
\]

The second form follows because \(\ln|D|\) returns to its starting value. The phase is summed between sample points, and the spacing \(h\) is halved until \(|D'/D|h<1\) at every sample. This guards against a missed turn of \(2\pi\), though a condition at samples is not a rigorous enclosure.

The count then steers Newton's method:

1. Discard a box with count zero.
2. If the count is one, start Newton from the centre and accept the root if it lies inside the box.
3. Otherwise cut the box across its longer side and check that the two counts add up to the old one. Move the cut if it runs too close to a zero.

A box of count one holds one simple zero, so accepted roots are neither duplicated nor lost, provided the counts are right.

For the worked example take \(m=0.07\,m_e\), barriers of 300 meV and 3 nm, and wells of 5 nm. Then \(L=3\times3+2\times5=19\) nm, \(\hbar^2/2m=544.28\) meV nm² and \(U_b=300/544.28=0.5512\) nm⁻². The box \(0<\operatorname{Re}k<20\) nm⁻¹ contains 120 poles, whether it reaches 1 or 3 nm⁻¹ below the real axis. Including negative real parts, the shallower box gives 240, so it has no poles on the imaginary axis. The lowest four are

| \(n\) | \(k_n\) (nm⁻¹) | \(E_n^r\) (meV) | \(\Gamma_n\) (meV) |
|---|---|---|---|
| 1 | \(0.3822-0.0020i\) | 79.5 | 1.68 |
| 2 | \(0.4161-0.0028i\) | 94.2 | 2.54 |
| 3 | \(0.7212-0.0131i\) | 283.0 | 20.6 |
| 4 | \(0.8023-0.0239i\) | 350.0 | 41.7 |

For the first, \(E_1^r=544.28\,(0.38222^2-0.00202^2)=79.5\) meV. The lowest two poles form a pair because there are two equal wells coupled through the middle barrier; the pair is split by 14.7 meV. The fourth already lies above the barrier tops.

## Residues and the norm of a decaying state

At a simple zero \(D\approx D'(k_n)(k-k_n)\), so

\[
\rho_n=-\frac{2ik_ne^{-ik_nL}}{D'(k_n)} .
\]

The same number follows from the wave function. Let \(\varphi_k=\partial\varphi/\partial k\). Differentiating the wave equation gives \(\varphi_k''+(k^2-U)\varphi_k=-2k\varphi\), hence

\[
(\varphi\varphi_k'-\varphi'\varphi_k)'=-2k\varphi^2 .
\]

Integrate from 0 to \(L\). At \(x=0\), \(\varphi_k=0\) and \(\varphi_k'=-i\), so the bracket is \(-i\). At \(x=L\) and \(k=k_n\), \(\varphi'=ik_n\varphi\), and the bracket is \(\varphi(L)[\varphi_k'(L)-ik_n\varphi_k(L)]\). Since \(D'=\varphi_k'(L)-i\varphi(L)-ik_n\varphi_k(L)\), this equals \(\varphi(L)[D'+i\varphi(L)]\). Therefore

\[
\varphi(L)D'(k_n)=-2k_n\mathcal N_n,\qquad
\mathcal N_n=\int_0^L\!\varphi^2dx+\frac{i}{2k_n}\left[1+\varphi(L)^2\right].
\]

With \(u_n=\varphi/\sqrt{\mathcal N_n}\), substitution gives

\[
\rho_n=i\,u_n(0)u_n(L)e^{-ik_nL}.
\]

The norm contains \(\varphi^2\), not \(|\varphi|^2\), and the end terms replace the divergent integral over the outside.

This provides a check that avoids the slab matrices. Multiplying the wave equation by a trial function \(v\) and integrating by parts with outgoing ends gives

\[
\int_0^L(v'u'+Uvu)\,dx-ik\left[v(0)u(0)+v(L)u(L)\right]=k^2\int_0^Lvu\,dx .
\]

In a finite basis this is a quadratic matrix eigenproblem, made linear by taking \(ku\) as a second unknown. It finds the same number of poles, 12, in the low part of the box. They agree to \(3\times10^{-14}\) nm⁻¹, and the residues to a relative \(6\times10^{-13}\).

Near an isolated narrow resonance one pole suffices for a first estimate. From \(t\approx\rho_n/(k-k_n)\) and \(E-E_n\approx(\hbar^2k_n/m)(k-k_n)\) one obtains the Breit–Wigner form

\[
T\approx\frac{(\hbar^2|k_n\rho_n|/m)^2}{(E-E_n^r)^2+\Gamma_n^2/4},
\qquad T_{\max}\approx\frac{|\rho_n|^2}{(\operatorname{Im}k_n)^2}.
\]

For \(n=1\), \(|\rho_1|=0.00195\) nm⁻¹ and the peak estimate is \((0.001952/0.002015)^2\approx0.94\). Direct transmission at \(E_1^r\) is 0.994. The neighbouring pole and the distant ones supply the difference, so a sum is needed even on a sharp peak.

## Why the Green-function sum does not settle

Let \(G\) satisfy \(G''+(k^2-U)G=\delta(x-x')\) with outgoing ends. A source at the left edge sends \(e^{ikx}/(2ik)\) into the structure, so \(G(L,0)=te^{ikL}/(2ik)\). Its residue at \(k_n\) is \(\rho_ne^{ik_nL}/(2ik_n)=u_n(0)u_n(L)/(2k_n)\). Adding the poles of \(G\) and converting back to \(t\) gives the naive sum

\[
t_{\rm naive}=e^{-ikL}\,k\sum_n\frac{c_n}{k-k_n},\qquad
c_n=\frac{\rho_ne^{ik_nL}}{k_n}.
\]

Its fate depends on the distant poles. At large \(|k|\) each end reflects an inner wave with

\[
\frac{q-k}{q+k}=\frac{q^2-k^2}{(q+k)^2}\approx-\frac{U_b}{4k^2}.
\]

The phase of one passage is \(\int q\,dx\approx kL-\Phi/(2k)\), where \(\Phi=\int_0^LU\,dx\). Summing the geometric series of round trips,

\[
t\approx\frac{e^{-i\Phi/2k}}{1-X},\qquad
X=\left(\frac{U_b}{4k^2}\right)^2e^{2ikL-i\Phi/k}.
\]

Echoes between all other pairs of interfaces, a distance \(d<L\) apart, have been dropped; the longest, from an end to the far inner interface, has \(d=16\) nm here. Where \(|X|=1\) they have relative size \((U_b/4|k|^2)^{2-2d/L}\), which vanishes at large \(|k|\), but slowly when \(d\) is close to \(L\).

The poles satisfy \(X=1\), or

\[
e^{ik_nL}=\pm\frac{4k_n^2}{U_b}e^{i\Phi/2k_n}.
\]

Asymptotically their spacing is \(\pi/L\), with alternating signs, and their depth is \(-\operatorname{Im}k_n\approx L^{-1}\ln(4|k_n|^2/U_b)\). The spacing predicts about \(20\times19/\pi=121\) poles in the box, against 120 counted. The mean depth of the last 30 agrees with the formula to 0.1%.

For the residues, \(X'/X\approx2iL-4/k\) at leading orders, and \(\rho_n=-e^{-i\Phi/2k_n}/X'(k_n)\), so

\[
\rho_n\approx\frac{i}{2L}\,\frac{e^{-i\Phi/2k_n}}{1+2i/(k_nL)} .
\]

This formula approaches \(i/(2L)\) only as \(1/k_n\). The dropped echoes, which fall off more slowly, scatter individual residues about it, so the comparison is made on an average: in units of \(i/(2L)\), the last 30 residues average \(0.993-0.150i\), and the formula gives \(0.992-0.149i\).

In \(c_n\) the phases cancel, leaving \(c_n\approx\pm2ik_n/(LU_b)\). A distant pole and its mirror together contribute

\[
k\left[\frac{c_n}{k-k_n}+\frac{c_n^*}{k+k_n^*}\right]
\approx k\left[-\frac{c_n}{k_n}+\frac{c_n^*}{k_n^*}\right]
\approx\mp\frac{4ik}{LU_b}.
\]

This does not tend to zero, so the naive sum does not converge. At 200 meV, \(k=0.6062\) nm⁻¹ and the predicted size is \(4\times0.6062/(19\times0.5512)=0.2315\). The pairs average 0.232 for \(n=31\)–60 and 0.231 for the last 30. The partial sums jump to and fro across the answer, with errors of 0.109 to 0.123, about half a jump. The amplitude sought is only \(|t|=0.038\).

## Subtraction at zero energy

The source of the trouble is the factor \(e^{ikL}\) in \(G\), which grows as \(k^2\) along the line of poles. The amplitude \(t\) lacks it. Above that line \(|X|\ll1\) and \(t\to1\); far below it \(|X|\gg1\) and \(t\to0\); on a vertical path midway between two poles \(X\) is close to a negative number where \(|X|\approx1\), and \(|1-X|\) stays away from zero. Thus \(t\) remains bounded on suitable large contours.

Let \(C\) be such a contour, run anticlockwise, cutting the real axis at \(\pm K\) and enclosing \(k\). Consider

\[
\delta_p(k)=\frac{k^p}{2\pi i}\oint_C\frac{t(z)\,dz}{z^p(z-k)} .
\]

The residue at \(z=k\) contributes \(t(k)\). At \(z=0\), writing \(t=\sum_jt_jz^j\) and \(1/(z-k)=-\sum_lz^l/k^{l+1}\), the contribution is \(-\sum_{j<p}t_jk^j\). At \(k_n\) it is \(\rho_nk^p/[k_n^p(k_n-k)]\). Therefore

\[
t(k)=\sum_{j<p}t_jk^j+\sum_{k_n\in C}\rho_n\frac{(k/k_n)^p}{k-k_n}+\delta_p(k),
\]

where mirror poles are included. The integrand falls as \(|z|^{-p-1}\) on a path of length proportional to \(K\), so \(\delta_p\to0\) for \(p\ge1\). For \(p=0\) the upper arc, where \(t\approx1\), leaves \((2\pi i)^{-1}\int dz/z=1/2\): one subtraction is what removes this constant.

The Taylor coefficients come from zero energy. If the matrix \(M\) carries \((\psi,\psi')\) from 0 to \(L\), then

\[
D=M_{21}-ik(M_{11}+M_{22})-k^2M_{12}.
\]

Since \(M_{21}(0)=D(0)>0\), \(t_0=0\) and \(t_1=-2i/M_{21}(0)\). Here \(M_{21}(0)=2367\) nm⁻¹ and \(t_1=-8.45\times10^{-4}i\) nm: a slow electron is almost totally reflected.

The choices \(p=1\) and \(p=2\) use the same poles. The identity

\[
\frac{k}{k_n(k-k_n)}=\frac{k^2}{k_n^2(k-k_n)}-\frac{k}{k_n^2}
\]

shows that the \(p=2\) result exceeds the \(p=1\) result by \(k\left(t_1+\sum\rho_n/k_n^2\right)\), summed over the kept poles. Over all poles this bracket vanishes; for a finite set it measures what the missing poles do to the slope at \(k=0\). The second subtraction supplies that slope directly.

## How large is the remainder?

For \(|k|\ll K\), replace \(t\) by \(1-i\Phi/(2z)\) above the pole line and by zero below. The line is crossed at \(\pm K-i\kappa_K\), with \(\kappa_K=L^{-1}\ln(4K^2/U_b)\), where \(|X|=1\). Midway between poles the true transition is \(1/(1+e^\sigma)\), with \(\sigma\) twice \(L\) times the distance below the line. Its difference from a sharp step is odd in \(\sigma\) and integrates to zero at this order.

For \(p=1\), from \(z_+=K-i\kappa_K\) over the top to \(z_-=-K-i\kappa_K\),

\[
\int\frac{dz}{z^2}=\frac1{z_+}-\frac1{z_-}\approx\frac2K,
\qquad \delta_1\approx\frac{k}{2\pi i}\frac2K=-\frac{ik}{\pi K}.
\]

For \(p=2\) the leading term nearly cancels between the two ends:

\[
\int\frac{dz}{z^3}=\frac12\left(\frac1{z_+^2}-\frac1{z_-^2}\right)\approx\frac{2i\kappa_K}{K^3},
\qquad \int\frac{dz}{z^4}\approx\frac{2}{3K^3}.
\]

The next integral is therefore equally important. Its coefficient is \(k-i\Phi/2\), from \(1/(z-k)\approx(1+k/z)/z\) and from the phase of \(t\). Hence

\[
\delta_2\approx\frac{k^2}{2\pi i}\left[\frac{2i\kappa_K}{K^3}+\frac{2(k-i\Phi/2)}{3K^3}\right]
=\frac{k^2}{\pi K^3}\left(\kappa_K-\frac{\Phi}{6}-\frac{ik}{3}\right).
\]

Keep 119 poles and their mirrors, so that \(K=19.77\) nm⁻¹ lies midway to the next pole. At 200 meV the first law gives \(-0.6062i/(\pi\times19.77)=-9.76\times10^{-3}i\), as found directly. For the second, \(\kappa_K=0.418\) and \(\Phi/6=0.827\) nm⁻¹, so

\[
\delta_2\approx1.51\times10^{-5}(-0.408-0.202i)=(-6.18-3.06i)\times10^{-6}.
\]

The direct difference is \((-6.15-3.06i)\times10^{-6}\). Quadrature of the contour integral reproduces both remainders without using the poles.

Putting absolute values inside that integral gives a bound. Its value depends on the contour. On the rectangle with corners \(\pm K-1.5i\) and \(\pm K+iK\) (in nm⁻¹) it is \(1.45\times10^{-2}\) for \(p=1\), close to the actual size, but \(4.0\times10^{-4}\) for \(p=2\), some 58 times too large, because it discards the cancellation between the two ends.

For the transmission, let \(t_N=t-\delta\) be the truncated amplitude. Then

\[
T-|t_N|^2=2\operatorname{Re}(t^*\delta)-|\delta|^2,\qquad
|\Delta T|\le(2|t|+|\delta|)|\delta| .
\]

In the valley at 200 meV, \(T=1.41\times10^{-3}\). With \(p=1\) this allows an error of \(8.3\times10^{-4}\), or 59% of \(T\); with \(p=2\) it allows \(5\times10^{-7}\), or 0.04%. An absolute error that is harmless on a peak can ruin a valley.

The largest absolute errors in \(T\) on a fine grid from 5 to 400 meV are

| Poles kept | \(p=1\) | \(p=2\) |
|---|---|---|
| 2 | 1.00 | 1.00 |
| 4 | 0.24 | 0.26 |
| 10 | 0.23 | 0.046 |
| 40 | 0.070 | \(6.6\times10^{-4}\) |
| 80 | 0.035 | \(7.1\times10^{-5}\) |
| 119 | 0.023 | \(2.0\times10^{-5}\) |

Two poles fail because the window contains the third and fourth resonances. With four, the second subtraction is slightly worse: \(K=0.91\) nm⁻¹ is barely above the largest \(k\) in the window, so the condition \(|k|\ll K\) fails and the error laws do not apply. From 40 to 80 poles \(K\) grows by 1.99. The \(p=1\) error falls by 2.0, and the \(p=2\) error by 9.3, a little faster than the factor 7.84 from \(K^3\). Over this range \(\kappa_K\) grows from 0.305 to 0.377 nm⁻¹, so \(|\kappa_K-\Phi/6|\) drops from 0.522 to 0.450 nm⁻¹; this raises the expected factor to about 9.1, most of the excess.

## Where the scheme must be changed

Rounding costs some digits at the distant poles. Near the pole line, at depth \(\kappa\), \(\varphi(L)\) is of order one, whereas \(D\) away from its zeros is of order \(|k|e^{-\kappa L}\). Propagating \(\varphi\) directly therefore loses a factor of at most about \(e^{\kappa L}=4K^2/U_b\approx3\times10^3\) at \(K=19.8\) nm⁻¹. This is tolerable, since about twelve of sixteen digits remain. Assembling \(D\) from the elements of \(M\), which grow as \(e^{\kappa L}\), could lose a factor of about \(e^{2\kappa L}\).

If two poles merge, \(D'(k_n)=0\), the norm \(\mathcal N_n\) vanishes and a double-pole term is required; a count of two that persists however small the box is made reveals the case. An attractive potential may add bound-state poles on the positive imaginary axis and may make \(M_{21}(0)\) vanish. If the potential rises continuously from zero at the ends, the end reflections, and with them the distant poles, are different. The \(p=1\) error law still holds, because it needs only \(t\to1\) above the pole line and \(t\to0\) below it; the \(p=2\) law keeps its form with a new \(\kappa_K\). With no potential at all, \(D=-2ike^{-ikL}\) and \(t=1\): there are no poles, and the whole amplitude sits in \(t_0=1\).

A bias gives the two sides different wave numbers, whose square roots bring back branch points in \(k\). Position-dependent mass, nonparabolic bands, scattering and charging are also outside this model, so the computed widths describe coherent escape alone.

## Output of the numerical check

Values printed by the check:

```
mass 0.07 m_e, barrier height 300 meV
barrier 3 nm, well 5 nm, L = 19 nm
hbar^2/2m = 544.2832 meV nm^2
U_b = 0.55118 nm^-2, Phi = 4.9607 nm^-1
poles counted, 0<Re k<20 nm^-1, depth 1 nm^-1: 120
same with depth 3 nm^-1: 120; both signs: 240
estimate k_max L/pi = 120.96
n, Re k, Im k (nm^-1), Re E, width -2 Im E (meV), T at Re E
1 0.382217 -0.002015 79.5122 1.6766 0.99353
2 0.416109 -0.002806 94.2364 2.5422 0.99746
3 0.721189 -0.013116 282.9956 20.5945 0.94765
4 0.802294 -0.023901 350.0313 41.7481 0.99762
5 1.012878 -0.053035 556.8609 116.9503 0.85961
6 1.129929 -0.098359 689.6421 241.9642 0.98853
n, residue rho_n (nm^-1)
1 -0.000183 +0.001943 i
2 -0.001174 -0.002414 i
3 -0.009409 +0.005450 i
4 -0.004381 -0.016515 i
max |t - t_ODE| = 1.2e-11
eigenproblem poles in low box: 12
max pole difference = 3.2e-14 nm^-1
max relative residue difference = 5.8e-13
mean depth / asymptotic depth, last 30 = 0.9990
mean rho_n/(i/2L), last 30 = 0.9926 -0.1504 i
predicted with 1/k phase   = 0.9923 -0.1491 i
M21(0) = 2367.3561 nm^-1, t_1 = -8.4482e-04 i nm
test energy 200 meV, k = 0.60618 nm^-1
direct T at test energy = 1.411729e-03
kept poles 119, K = 19.7663 nm^-1, kappa_K = 0.4184 nm^-1
p=1 remainder: -6.1488e-06 -9.7605e-03 i
p=1 contour:   -6.1488e-06 -9.7605e-03 i
p=1 law:       +0.0000e+00 -9.7617e-03 i
p=1 absolute bound: 1.450e-02
p=2 remainder: -6.1488e-06 -3.0634e-06 i
p=2 contour:   -6.1488e-06 -3.0634e-06 i
p=2 law:       -6.1847e-06 -3.0603e-06 i
p=2 absolute bound: 4.010e-04
bare-sum pair size: n=31-60 0.2323, last 30 0.2311
predicted constant pair size = 0.2315
bare-sum error in t, last 10 sums: 0.1090 to 0.1234
kept n, K (nm^-1), max |dT| for p=1, p=2 over 5-400 meV
2 0.5686 9.999e-01 9.999e-01
4 0.9076 2.411e-01 2.573e-01
10 1.8097 2.254e-01 4.555e-02
20 3.4099 1.358e-01 5.751e-03
40 6.7061 6.952e-02 6.617e-04
80 13.3218 3.483e-02 7.141e-05
119 19.7663 2.342e-02 1.958e-05
verified
```
